# Radiative coefficient of silicon from its phonon-assisted edge, compared with GaAs, part 1

(Sections cited here and not found follow in the second part.)

## Problem

In a non-degenerate semiconductor, electrons of density $n_e$ and holes of density $n_h$ recombine with photon emission at the rate $R=Bn_en_h$ per volume. Use the van Roosbroeck–Shockley relation to find $B$ at 300 K for a one-phonon model of the indirect edge of silicon and for a direct-gap model of GaAs. Then decide whether the claim "$B_{\rm Si}$ is of order $10^{-14}$ cm³/s, about four orders below GaAs" survives.

Hartree atomic units are used with $k_B=1$, so $c=137$, $T=0.00095$ Ha, and the unit of $B$ is $6.126\times10^{-9}$ cm³/s. Bands are parabolic, matrix elements are constant near the edge, and the density is low enough that the electron–hole attraction is unscreened by carriers. The material inputs are rough recalled values of one or two figures; the digits carried below serve to follow the arithmetic.

Silicon: gap $E_g=0.041$ Ha, phonon energy $\Omega=0.0022$ Ha, refractive index $n=3.5$, $g=6$ valleys of density-of-states mass $m_c=0.32$, thermal hole density-of-states mass $m_v=1.0$, exciton Rydberg $R_x=0.00055$ Ha, and absorption coefficient $\alpha\approx3\times10^{-7}$ bohr⁻¹ (57 cm⁻¹) at wavelength 1.0 µm, where $\omega_{\rm cal}=0.04556$ Ha. GaAs: $E_g=0.052$ Ha, $n=3.6$, Kane energy $E_P=0.9$ Ha, masses $m_e=0.07$, $m_{hh}=0.5$, $m_{lh}=0.08$, static dielectric constant $\epsilon=13$.

## A tempting solution

The measured absorption of silicon already contains whatever the electron–hole attraction does, so fit the free-carrier edge to it and leave $R_x$ and $\epsilon$ unused.

### The van Roosbroeck–Shockley relation

Let the matter (electrons and phonons together) be in equilibrium at $T$. One photon mode of frequency $\omega$ loses its photon at rate $r_\uparrow$, and an empty mode gains one at rate $r_\downarrow$. Each absorption $a\to b$ of the matter, with $E_b=E_a+\omega$, has the reverse $b\to a$ with the same squared matrix element, and the populations stand as $P_b/P_a=e^{-\omega/T}$. Hence $r_\downarrow=r_\uparrow e^{-\omega/T}$. A beam decays at the net rate, absorption minus stimulated emission, and moves at the group velocity $v_g$:
$$\alpha v_g=r_\uparrow-r_\downarrow=r_\downarrow\,(e^{\omega/T}-1).$$
With two polarizations and $k=n\omega/c$, the modes per volume number $2\cdot4\pi k^2dk/(2\pi)^3=n^2\omega^2d\omega/(\pi^2c^2v_g)$. Multiplying by $r_\downarrow$ cancels $v_g$:
$$R_0=\int d\omega\,\frac{n^2\omega^2}{\pi^2c^2}\,\frac{\alpha(\omega)}{e^{\omega/T}-1}.\tag{1}$$
Here $\alpha$ is the net coefficient of the equilibrium crystal. For $E_g\gg T$ with the Fermi level deep in the gap, the Pauli blocking factors differ from 1 only by exponentially small amounts and stimulated emission is exponentially weak, so $\alpha$ may be taken for a full valence and empty conduction band, and $1/(e^{\omega/T}-1)\to e^{-\omega/T}$. In a narrow-gap case ($E_g=3T$, $\Omega=T$, Fermi level $2.5T$ above the valence edge) the numerical check finds (1) with the net $\alpha$ equal to the direct emission sum, while the empty-band $\alpha$ gives 1.206 times that sum.

Under injection with quasi-Fermi splitting $\Delta F$, every electron–hole pair state gains the population factor $e^{\Delta F/T}=n_en_h/n_i^2$, provided carriers stay thermal and non-degenerate and phonons stay at $T$. So $B=R_0/n_i^2$. With Fermi level $\zeta$ measured from the valence edge and $\int d^3k\,(2\pi)^{-3}e^{-k^2/2mT}=(mT/2\pi)^{3/2}$, the densities are $n_e=2g(m_cT/2\pi)^{3/2}e^{-(E_g-\zeta)/T}$ and $n_h=2(m_vT/2\pi)^{3/2}e^{-\zeta/T}$, the 2 counting spin. Their product is
$$n_i^2=4g\Big(\frac{T}{2\pi}\Big)^3(m_cm_v)^{3/2}e^{-E_g/T}.\tag{2}$$
The silicon inputs give $n_i=1.1\times10^{10}$ cm⁻³.

### Absorption from the golden rule

Take $\mathbf A=A_0\mathbf e\cos\omega t$, field amplitude $\omega A_0/c$, coupling $\mathbf A\cdot\mathbf p/c$. The absorbing part has amplitude $(A_0/2c)\,\mathbf e\cdot\mathbf p$, so the power absorbed per volume $V$ is $\omega\cdot2\pi(A_0/2c)^2V^{-1}\sum_f|\mathbf e\cdot\mathbf p_f|^2\delta(E_f-\omega)$. The macroscopic expression is $\omega\epsilon_2\overline{E^2}/4\pi=\omega^3\epsilon_2A_0^2/(8\pi c^2)$. Equating them,
$$\epsilon_2=\frac{4\pi^2}{\omega^2V}\sum_f|\mathbf e\cdot\mathbf p_f|^2\,\delta(E_f-\omega).\tag{3}$$
For $\epsilon_2\ll n^2$, $k=(\omega/c)\sqrt{n^2+i\epsilon_2}\approx(\omega/c)(n+i\epsilon_2/2n)$, and intensity decays with $\alpha=2\,{\rm Im}\,k=\omega\epsilon_2/(nc)$. One more formula is used repeatedly: with $\varepsilon=k^2/2m$ and $k^2dk=\tfrac12(2m)^{3/2}\sqrt\varepsilon\,d\varepsilon$,
$$\int\frac{d^3k}{(2\pi)^3}=\frac{(2m)^{3/2}}{4\pi^2}\int\sqrt\varepsilon\,d\varepsilon.\tag{4}$$

### The indirect edge for free carriers

The photon lifts an electron vertically to an intermediate state of energy $\Delta$ above the initial one, and a phonon carries it to the valley. The phonon perturbation is $Du$, with mode displacement $u=(2\rho V\Omega)^{-1/2}(b+b^\dagger)$ and mass density $\rho$; this normalization defines $D$. Second-order perturbation theory replaces $\mathbf e\cdot\mathbf p$ by its product with the phonon element, divided by $\Delta-\omega$ (the sign drops out on squaring). The squared amplitude is $|S|^2/V$ times $N$ (phonon absorbed) or $N+1$ (emitted), where
$$|S|^2=p^2V_{\rm ph},\qquad V_{\rm ph}=\frac{D^2}{2\rho\Omega(\Delta-\omega)^2},\qquad N=\frac1{e^{\Omega/T}-1},$$
and $p^2$ is $|\mathbf e\cdot\mathbf p|^2$ averaged over directions of $\mathbf e$. $V_{\rm ph}$ is a volume. $|S|^2$ is treated as one constant that stands for all paths and is fitted. A phonon exists for each momentum difference, so electron and hole wavevectors are summed independently: $V^{-1}\sum_f|S|^2/V\to2g|S|^2\int\!\!\int d^3k_c\,d^3k_v/(2\pi)^6$. Applying (4) twice gives $(2m_c)^{3/2}(2m_v)^{3/2}/16\pi^4=(m_cm_v)^{3/2}/2\pi^4$ times
$$F_0(x)=\int_0^x\!\sqrt{\varepsilon}\sqrt{x-\varepsilon}\,d\varepsilon=2x^2\!\int_0^{\pi/2}\!\sin^2\theta\cos^2\theta\,d\theta=\frac{\pi x^2}{8},$$
with $\varepsilon=x\sin^2\theta$ and $x$ the kinetic energy shared by the pair. Energy conservation gives $x=\omega+\Omega-E_g$ when the phonon is absorbed and $x=\omega-\Omega-E_g$ when it is emitted. The prefactor of $\alpha$ is $(\omega/nc)(4\pi^2/\omega^2)\,2g|S|^2(m_cm_v)^{3/2}/2\pi^4$, so
$$\alpha=\frac K\omega\big[NF_0(\omega-E_g+\Omega)+(N+1)F_0(\omega-E_g-\Omega)\big],\qquad K=\frac{4g|S|^2(m_cm_v)^{3/2}}{\pi^2nc}.\tag{5}$$

Insert (5) in (1). For a branch with threshold $E_0=E_g\mp\Omega$ put $\omega=E_0+x$ and use $\int_0^\infty x^se^{-x/T}dx=s!\,T^{s+1}$:
$$\int\omega F_0\,e^{-\omega/T}d\omega=e^{-E_0/T}\frac\pi8\,(2T^3E_0+6T^4)=e^{-E_0/T}\frac{\pi T^3}{4}(E_0+3T).$$
Since $Ne^{\Omega/T}=N+1$ and $(N+1)e^{-\Omega/T}=N$, the phonon factors change places: the lower branch, whose reverse is emission of a photon and a phonon, gets $N+1$. Dividing by (2), the prefactor is
$$\frac{n^2K}{\pi^2c^2}\cdot\frac{\pi T^3}{4}\cdot\frac{8\pi^3}{4gT^3(m_cm_v)^{3/2}}=\frac{4n|S|^2}{\pi^4c^3}\cdot\frac\pi4\cdot2\pi^3=\frac{2n|S|^2}{c^3},$$
$$B^{\rm free}_{\rm ind}=\frac{2n|S|^2}{c^3}\big[(N+1)(E_g-\Omega+3T)+N(E_g+\Omega+3T)\big].\tag{6}$$
The factor $e^{-E_g/T}$ has cancelled; masses and valley number re-enter when $|S|^2$ is fitted to $\alpha$.

With $N=0.1095$, the calibration photon has $x=0.00676$ and $0.00236$ Ha, where $F_0=1.796\times10^{-5}$ and $2.193\times10^{-6}$ Ha² (from the unrounded $x$). The bracket of (5) is $1.967\times10^{-6}+2.433\times10^{-6}=4.400\times10^{-6}$, so
$$K=\frac{3\times10^{-7}\times0.04556}{4.400\times10^{-6}}=0.003106,\qquad|S|^2=\frac{0.003106\,\pi^2\times3.5\times137}{24\times0.32^{3/2}}=3.384.$$
The bracket of (6) is $1.1095\times0.04165+0.1095\times0.04605=0.05125$ Ha and $2n/c^3=2.72\times10^{-6}$. Then $B=2.72\times10^{-6}\times3.384\times0.05125=4.72\times10^{-7}$, or $2.9\times10^{-15}$ cm³/s.

### The direct edge for free carriers

In the Kane model $E_P=2P^2$ with $P=|\langle S|p_x|X\rangle|$. A valence state is a normalized combination $\sum c_{i\sigma}|i\sigma\rangle$ of $X,Y,Z$ and spin. Its strength to both conduction spins is $P^2\sum_\sigma|\sum_ie_ic_{i\sigma}|^2$, and the average $\overline{e_ie_l}=\delta_{il}/3$ turns this into $P^2/3$. So $p^2=E_P/6=0.15$ for each of the two states of each hole band $j$. Momentum is conserved, the transition energy is $E_g+k^2/2\mu_j$ with $\mu_j=m_em_j/M_j$, $M_j=m_e+m_j$, and (3) with (4) gives
$$\alpha_j=\frac{\omega}{nc}\frac{4\pi^2}{\omega^2}\,2p^2\frac{(2\mu_j)^{3/2}}{4\pi^2}\sqrt{\omega-E_g}=\frac{2p^2(2\mu_j)^{3/2}}{\omega nc}\sqrt{\omega-E_g}.\tag{7}$$
In (1), $\int_0^\infty(E_g+\varepsilon)\sqrt\varepsilon\,e^{-\varepsilon/T}d\varepsilon=\tfrac{\sqrt\pi}2T^{3/2}(E_g+\tfrac32T)$, from $\Gamma(\tfrac32)=\sqrt\pi/2$ and $\Gamma(\tfrac52)=\tfrac32\Gamma(\tfrac32)$. In (2), $g=1$ and $m_v^{3/2}\to\sum_jm_j^{3/2}=m_j^{3/2}/w_j$, where $w_j$ is the fraction of holes in band $j$. The numerical factors combine as $(2/\pi^2)\,2^{3/2}(\sqrt\pi/2)(8\pi^3/4)=2(2\pi)^{3/2}$, and $\mu_j/(m_em_j)=1/M_j$:
$$B^{\rm free}_{\rm dir}=\frac{2np^2}{c^3}\Big(E_g+\tfrac32T\Big)\sum_jw_j\lambda_j^3,\qquad\lambda_j^3=\Big(\frac{2\pi}{M_jT}\Big)^{3/2}.\tag{8}$$
The values are $w=0.9398,\ 0.06015$ and $\lambda^3=1.25\times10^6,\ 9.258\times10^6$ bohr³ for heavy and light holes, with weighted sum $1.732\times10^6$ bohr³. With $2np^2/c^3=4.20\times10^{-7}$ and $E_g+\tfrac32T=0.05343$ Ha, $B=0.0388$, or $2.4\times10^{-10}$ cm³/s.

The tempting answer is $B_{\rm Si}=2.9\times10^{-15}$ cm³/s, $B_{\rm GaAs}=2.4\times10^{-10}$ cm³/s, ratio $8.2\times10^4$.

## Where the fault lies

Equations (1) to (8) are correct for non-interacting carriers; (6) and (8) agree in the numerical check with quadrature of (1) and with emission sums over $\mathbf k$ using Fermi functions. The fault is the opening premise. Relation (1) needs $\alpha$ at the frequencies that emit, and the fit supplies it at one frequency. A one-point fit absorbs an interaction effect that multiplies $\alpha$ by a constant. If the attraction changes the shape of the edge, the fit fixes the right height at $\omega_{\rm cal}$ but in general not at other frequencies.

The two regions differ. In (6) the lower branch carries about nine tenths of the light, with weight $x^2e^{-x/T}$ peaked near $x=2T$, whereas the calibration samples that branch at $x=0.00676/0.00095\approx7T$ and the upper one at $2.5T$. The attraction raises the weight of a relative state of energy $\varepsilon$ by a factor derived below, which is 6.3 at $\varepsilon=R_x$ and still 2.3 at $10R_x$. With $R_x/T=0.58$ it therefore changes both regions, but by different amounts. It also creates bound pair states below $E_g$, which $F_0$ lacks and the Boltzmann factor favours.

There is a second consequence. The silicon number was fitted to an absorption that includes the attraction, while the GaAs number was built from $E_P$ with none of it, so the ratio compares two different levels of theory.

## The right solution

The free-carrier formulas (6) and (8) are correct for non-interacting carriers, but fitting silicon's edge at one frequency does not account for how the electron–hole attraction changes its shape, and the GaAs value leaves the attraction out. It remains to include the attraction in both materials, recompute the two coefficients and judge the claim.
